# Effect of dissolved salt on the Hamaker coefficient between two half-spaces: a numerical check

```python
# Zero-frequency Hamaker term of Lifshitz theory (Gaussian atomic units).
# Walls e1, e2 across a gap d of medium e3; A = -12 pi d^2 F; all A in units of kT.
# Claims: A0 = (3/4) Li3(D13 D23), -(9/16) zeta3 < A0 < (3/4) zeta3 (one channel);
# with Debye salt (kappa, y = 2 kappa d, p^2 = k^2 + kappa^2, Dj = (ej k - e3 p)/(ej k + e3 p))
# A0 = -(3/4) int_y^inf x ln(1 - D1 D2 e^-x) dx, |A0| <= (3/4)[Li3(e^-y) + y Li2(e^-y)],
# A0 -> (3/4)(1+y) e^-y [1 - sqrt(pi)(e1+e2)/(e3 sqrt(kappa d))];
# ion motion driven by the macroscopic field (no local-field factor) shifts the xi_n = 2 pi n kT (n>=1) terms by <= (3/2) zeta2^2 (wp/xi_1)^2.
# wp2 = squared ion plasma frequency, gam = friction rate, v2 = kT/M, lam = thermal wavelength.
import numpy as np, mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import cholesky_banded
mp.mp.dps = 60
pi = np.pi
Li = lambda s, x: float(mp.re(mp.polylog(s, x)))
z2, z3 = float(mp.zeta(2)), float(mp.zeta(3))
rng = np.random.default_rng(1)
pc = lambda name: sc.physical_constants[name][0]
a0, Eh, tau0 = pc('Bohr radius'), pc('Hartree energy'), pc('atomic unit of time')
clight = 1/sc.alpha

# ---- model inputs
T, conc, Mu, Dsi, d = 300.0, 0.1, 30.0, 2e-9, 40.0
tau_ps, wir, wuv, dUV = 10.0, 0.002, 0.5, 0.003
kT = sc.k*T/Eh; nion = conc*1e3*sc.N_A*a0**3; M = Mu*sc.atomic_mass/sc.m_e
tau = tau_ps*1e-12/tau0; Dif = Dsi*tau0/a0**2
wall = lambda x: 1 + 1.5/(1 + (x/wuv)**2)
solv = lambda x, u=0.8: 1 + 75/(1 + x*tau) + 3.2/(1 + (x/wir)**2) + u/(1 + (x/wuv)**2)
e1s, e3s = wall(0.0), solv(0.0)
kap = np.sqrt(8*pi*nion/(e3s*kT)); wp2 = 8*pi*nion/M; v2 = kT/M; gam = v2/Dif
xi1 = 2*pi*kT; lam = sc.h/np.sqrt(2*pi*Mu*sc.atomic_mass*sc.k*T)/a0

def logdet(e, g, h, k, screen):  # lattice operator -d e d + e k^2 + screen*(gap)
    av = lambda a: (a[:-1] + a[1:])/2
    ab = np.zeros((2, len(e) - 1))
    ab[1] = 2*av(e)/h + h*k*k*av(e) + h*screen*av(g); ab[0, 1:] = -e[1:-1]/h
    return 2*np.log(cholesky_banded(ab)[1]).sum()
def slab(e1, e3, e2, W, N):
    return (np.r_[np.full(W, e1), np.full(N, e3), np.full(W, e2)],
            np.r_[np.zeros(W), np.ones(N), np.zeros(W)])
def delta(e, e3, k, p): return (e*k - e3*p)/(e*k + e3*p)

# ---- Hessian of explicit polarization and ion-charge variables with vacuum Coulomb kernel
h, k = 2.0, 0.03
e, g = slab(2.5, e3s, 10.0, 20, 20); n = len(e) - 1
Dm = np.eye(n + 1, n) - np.eye(n + 1, n, -1)
G = 4*pi*np.linalg.inv(Dm.T@Dm/h + h*k*k*np.eye(n))
chi = (e - 1)/(4*pi); gn = (g[:-1] + g[1:])/2; m = gn > 0
sus = np.r_[chi, (chi[:-1] + chi[1:])/2, 2*nion/kT*gn[m]]
B = np.hstack([Dm.T, h*k*np.eye(n), h*np.eye(n)[:, m]])
lhs = np.linalg.slogdet(np.diag(h/sus) + B.T@G@B)[1] - np.log(h/sus).sum()
assert abs(lhs - logdet(e, g, h, k, e3s*kap**2) + logdet(np.ones(n + 1), g, h, k, 0)) < 1e-7

# ---- lattice determinant minus bulk and surface parts (gap d = 1)
def lattice_int(e1, e3, e2, k, ka, N):
    h = 1/N; W = int(18*N/k); Mb = int(18*N/np.hypot(k, ka))
    L = lambda nn: logdet(*slab(e1, e3, e2, W, nn), h, k, e3*ka*ka)
    return L(N) - L(Mb) + (L(2*Mb) - L(Mb))/Mb*(Mb - N)
for (e1, e3, e2) in [(2.5, 80., 10.), (200., 3., 1.5)]:
    for k in (0.3, 1.0, 2.0):
        for ka in (0.0, 1.5):
            num = (4*lattice_int(e1, e3, e2, k, ka, 40) - lattice_int(e1, e3, e2, k, ka, 20))/3
            p = np.hypot(k, ka)
            ref = np.log1p(-delta(e1, e3, k, p)*delta(e2, e3, k, p)*np.exp(-2*p))
            assert abs(num - ref) < 1e-4*abs(ref) + 1e-8

def A0s(e1, e3, e2, Y):  # A0*exp(2Y) by quadrature, Y = kappa d
    y = 2*Y
    def f(u):
        x = y + u*u; kk = u*np.sqrt(u*u + 2*y)
        return -2*u*x*np.exp(y)*np.log1p(-delta(e1, e3, kk, x)*delta(e2, e3, kk, x)*np.exp(-x))
    return 0.75*quad(f, 0, 8, epsabs=1e-11, epsrel=1e-10, limit=400)[0]
A0 = lambda e1, e3, e2, Y: A0s(e1, e3, e2, Y)*np.exp(-2*Y)
env = lambda Y: 0.75*(Li(3, np.exp(-2*Y)) + 2*Y*Li(2, np.exp(-2*Y)))
lead = lambda Y: 0.75*(1 + 2*Y)*np.exp(-2*Y)

# ---- bounds, envelope, asymptotics
for _ in range(40):
    e1, e3, e2 = 10**rng.uniform(0, 3, 3); Y = rng.uniform(0.05, 4)
    a = A0(e1, e3, e2, 0)
    assert abs(a - 0.75*Li(3, delta(e1, e3, 1, 1)*delta(e2, e3, 1, 1))) < 1e-7
    assert -9/16*z3 < a < 0.75*z3 and abs(A0(e1, e3, e2, Y)) <= env(Y)
assert abs(A0(1e9, 1, 1e9, 0) - 0.75*z3) < 1e-6 and abs(A0(1e14, 1e7, 1, 0) + 9/16*z3) < 1e-6
for Y in (0.2, 1.0, 3.0):
    assert abs(A0(1e12, 80, 1e12, Y)/env(Y) - 1) < 1e-6
Y = 300.0
R = A0s(2.5, 80, 1.5, Y)/(0.75*(1 + 2*Y))
assert abs((1 - R)*np.sqrt(Y)/(np.sqrt(pi)*4.0/80) - 1) < 0.015  # next order ~ eta/sqrt(Y), 1/Y
slope = np.log(A0s(2.5, 80, 1.5, Y + 1)/A0s(2.5, 80, 1.5, Y - 1))/2 - 2
assert abs(slope + 2 - 2/(1 + 2*Y)) < 1e-4
Amatch = A0(80, 80, 80, 1.0)
assert abs(A0(80, 80, 80, 0)) < 1e-14 and Amatch > 0.01

# ---- retarded Lifshitz integrals -int x ln(...) for equal walls
gu, gw = np.polynomial.legendre.leggauss(120); gu = 3.5*(gu + 1); gw = 3.5*gw
def retarded(e1, e3, xi, dd, c, mu=1.0):
    e1, e3, xi = [np.atleast_1d(np.asarray(a, float))[:, None] for a in (e1, e3, xi)]
    s = 2*xi*dd/c; x = s*np.sqrt(e3) + gu**2; x1 = np.sqrt(x*x + (e1*mu - e3)*s*s)
    I = lambda D: -(2*gu*gw*x*np.log1p(-D*D*np.exp(-x))).sum(1)
    return I((e1*x - e3*x1)/(e1*x + e3*x1)), I((mu*x - x1)/(mu*x + x1))
x0, wpe, ge, dm = 1e-12, 0.3, 1e-3, 2000.0
tm, te = retarded(5, 1, x0, dm, clight, mu=3.0)
assert abs(tm[0] - Li(3, 4/9)) < 1e-7 and abs(te[0] - Li(3, 0.25)) < 1e-7
tmD, teD = retarded(1 + wpe**2/(x0*(x0 + ge)), 1, x0, dm, clight)
assert abs(tmD[0] - z3) < 1e-6 and teD[0] < 1e-6
tmP, teP = retarded(1 + wpe**2/x0**2, 1, x0, dm, clight)
assert tmP[0] + teP[0] > 1.2*z3 and teP[0] < z3

# ---- 6x6 boundary determinant with mobile ions, normalised to d -> infinity
def mode_ratio(e1, eb, e2, k, xi):
    e1, eb, e2, k, xi, w2, u2, ga = map(mp.mpf, (e1, eb, e2, k, xi, wp2, v2, gam))
    p = mp.sqrt(k*k + (w2/eb + xi*(xi + ga))/u2); q2 = p*p - k*k
    rho = -eb*q2/(4*mp.pi)
    assert abs((xi + ga)*xi*rho - w2*q2/(4*mp.pi) - u2*q2*rho) < 1e-40  # continuity
    w = w2 + 4*mp.pi*u2*rho
    def det(a, b):
        return mp.det(mp.matrix([[1, -1, -a, -1, -b, 0],
            [e1*k, eb*k, -eb*k*a, eb*p, -eb*p*b, 0], [0, -w2*k, w2*k*a, -w*p, w*p*b, 0],
            [0, -a, -1, -b, -1, 1], [0, eb*k*a, -eb*k, eb*p*b, -eb*p, -e2*k],
            [0, -w2*k*a, w2*k, -w*p*b, w*p, 0]]))
    return det(mp.exp(-k*d), mp.exp(-p*d))/det(0, 0), float(p)
for k in (0.005, 0.02, 0.06):
    r0, _ = mode_ratio(2.5, e3s, 10.0, k, 1e-18); p = np.hypot(k, kap)
    fac = (1 - np.exp(-2*k*d))*(1 - delta(2.5, e3s, k, p)*delta(10, e3s, k, p)*np.exp(-2*p*d))
    assert abs(float(r0) - fac) < 1e-8
    for nn in (1, 5):
        xi = nn*xi1; e1, eb = wall(xi), solv(xi); al = wp2/(eb*xi*(xi + gam))
        rr, p = mode_ratio(e1, eb, e1, k, xi); rr = float(rr); E = np.exp(-2*k*d)
        t = eb*(1 + al) + e1*al*k/p
        assert abs(rr - 1 + ((t - e1)/(t + e1))**2*E) < 1e-14 and p > xi1/np.sqrt(v2)
        base = 1 - delta(e1, eb, 1, 1)**2*E; loc = 1 - delta(e1, eb*(1 + al), 1, 1)**2*E
        assert abs((rr - base)/(loc - base) - 1) < 3*k/p
p1 = mode_ratio(wall(xi1), solv(xi1), wall(xi1), 1/d, xi1)[1]
Aextra = -0.75*quad(lambda x: x*np.log(-np.expm1(-x)), 0, 60)[0]
assert abs(Aextra - 0.75*z3) < 1e-7
assert abs(xi1/np.sqrt(v2)*lam/(2*pi)**1.5 - 1) < 1e-7
assert abs(wp2/xi1**2/(e3s*(kap*lam)**2/(2*pi)**3) - 1) < 1e-7

# ---- Kramers-Kronig and f-sum rule for ion response (frequencies in xi_1, wp = 1)
gs = gam/xi1; weps = lambda w: gs/(w*w + gs*gs)
assert abs(quad(weps, 0, np.inf)[0] - pi/2) < 1e-7
for nn in (1, 3):
    kk = 2/pi*quad(lambda w: weps(w)/(w*w + nn*nn), 0, np.inf)[0]
    assert abs(kk - 1/(nn*(nn + gs))) < 1e-7 and kk < 1/nn**2

# ---- optical terms
for _ in range(40):
    e1, e3 = 10**rng.uniform(0, 2), 10**rng.uniform(0.01, 1); hh = 1e-4; D = delta(e1, e3, 1, 1)
    fd = 1.5*(retarded(e1, e3 + hh, 0, 1, 1)[0][0] - retarded(e1, e3 - hh, 0, 1, 1)[0][0])/(2*hh)
    assert abs(fd + 6*Li(2, D*D)/D*e1/(e1 + e3)**2) < 1e-6 and abs(fd) < 1.5*z2
xs = xi1*np.arange(1, 5001); E1, E3 = wall(xs), solv(xs); de = wp2/(xs*(xs + gam))
ser = lambda s, x: sum(x**j/j**s for j in range(1, 30))
Anr = lambda e3: 1.5*ser(3, delta(E1, e3, 1, 1)**2).sum()
Art = lambda e3, c=clight: 1.5*sum(a.sum() for a in retarded(E1, e3, xs, d, c))
An, Ar = Anr(E3), Art(E3)
assert abs(Art(E3, 1e9) - An) < 1e-7 and Ar < An
dn, dr = Anr(E3 + de) - An, Art(E3 + de) - Ar
Dn = delta(E1, E3, 1, 1); d1 = (-6*ser(2, Dn**2)/Dn*E1*de/(E1 + E3)**2).sum()
bound = 1.5*z2**2*wp2/xi1**2
assert abs(dn/d1 - 1) < 1e-3 and abs(dn) < bound and abs(dr) < bound
duv = Anr(solv(xs, 0.8 + dUV)) - An

# ---- worked example
zJ = sc.k*T*1e21; Y = kap*d
Afree, Asalt = A0(e1s, e3s, e1s, 0), A0(e1s, e3s, e1s, Y)
print(f"T = {T:.0f} K, c = {conc} mol/L, M = {Mu:.0f} u, D = {Dsi:.0e} m^2/s, tau = {tau_ps:.0f} ps")
print(f"w_IR = {wir} Ha, w_UV = {wuv} Ha, d = {d:.0f} bohr = {d*a0*1e9:.3f} nm")
print(f"kT = {kT:.5e} Ha = {zJ:.4f} zJ; xi_1 = {xi1:.5e} Ha")
print(f"n per species = {nion:.4e} bohr^-3; M = {M:.0f} m_e; tau = {tau:.4e} a.u.")
print(f"D = {Dif:.4e} a.u.; gamma = {gam:.4e} Ha; v = {np.sqrt(v2):.4e} a.u.")
print(f"zeta(2) = {z2:.6f}, zeta(3) = {z3:.6f}")
print(f"upper bound = {0.75*z3:.5f} kT = {0.75*z3*zJ:.3f} zJ; lower bound = {-9/16*z3:.5f} kT")
print(f"eps1(0) = {e1s:.2f}, eps3(0) = {e3s:.2f}, Delta^2 = {delta(e1s, e3s, 1, 1)**2:.5f}")
print(f"A0 without salt = {Afree:.5f} kT = {Afree*zJ:.3f} zJ")
print(f"1/kappa = {1/kap:.3f} bohr = {a0*1e9/kap:.4f} nm; kappa d = {Y:.4f}")
print(f"exp(-2 kappa d) = {np.exp(-2*Y):.5f}")
print(f"A0 with salt = {Asalt:.5f} kT = {Asalt*zJ:.4f} zJ; ratio to salt-free = {Asalt/Afree:.4f}")
print(f"asymptotic correction factor at d = {1 - 2*np.sqrt(pi)*e1s/e3s/np.sqrt(Y):.4f}")
print("kappa d | A0 | envelope | (3/4)(1+y)e^-y | A0free*y*e^-y   (kT)")
for Z in (0.25, 0.5, 1.0, 2.0, Y, 3.0, 5.0):
    print(f"{Z:.3f} | {A0(e1s, e3s, e1s, Z):.4e} | {env(Z):.4e} | {lead(Z):.4e} | {Afree*2*Z*np.exp(-2*Z):.4e}")
print(f"eps 2.5|80|1.5, kappa d = 300: d ln A0/d(kappa d) = {slope:.5f}")
print(f"eps1 = eps3 = 80, kappa d = 1: A0 = {Amatch:.5f} kT (zero without salt)")
print(f"metal model: wp = {wpe} Ha, damping = {ge} Ha, vacuum gap = {dm:.0f} bohr")
print(f"Drude n=0 (taken at a tiny nonzero xi; TE goes to zero with xi): TM = {0.75*tmD[0]:.5f} kT, TE = {0.75*teD[0]:.1e} kT")
print(f"plasma n=0: TM = {0.75*tmP[0]:.5f} kT, TE = {0.75*teP[0]:.5f} kT")
print(f"magnetic walls mu = 3, n=0: TE = {0.75*te[0]:.5f} kT")
print(f"unscreened factor 1-exp(-2kd) counted as free energy = {Aextra:.5f} kT")
print(f"ion wp = {np.sqrt(wp2):.4e} Ha; (wp/xi_1)^2 = {wp2/xi1**2:.4e}")
print(f"lambda_th = {lam:.4f} bohr; xi_1/v = {xi1/np.sqrt(v2):.2f} bohr^-1; p(xi_1) = {p1:.2f} bohr^-1")
print(f"at xi_1: eps1 = {E1[0]:.4f}, eps3 = {E3[0]:.4f}, delta eps3 = {de[0]:.4e}")
print(f"optical A non-retarded = {An:.4f} kT = {An*zJ:.2f} zJ; retarded at d = {Ar:.4f} kT")
print(f"ion shift non-retarded = {dn:.3e} kT (first order {d1:.3e} kT), relative {dn/An:.2e}")
print(f"ion shift retarded = {dr:.3e} kT, relative {dr/Ar:.2e}; bound = {bound:.3e} kT")
print(f"solvent UV strength +{dUV}: shift = {duv:.4e} kT, relative {duv/An:.2e}")
print("no test failed")
```

Running it gives:

```
T = 300 K, c = 0.1 mol/L, M = 30 u, D = 2e-09 m^2/s, tau = 10 ps
w_IR = 0.002 Ha, w_UV = 0.5 Ha, d = 40 bohr = 2.117 nm
kT = 9.50043e-04 Ha = 4.1419 zJ; xi_1 = 5.96930e-03 Ha
n per species = 8.9239e-06 bohr^-3; M = 54687 m_e; tau = 4.1341e+05 a.u.
D = 1.7276e-05 a.u.; gamma = 1.0056e-03 Ha; v = 1.3180e-04 a.u.
zeta(2) = 1.644934, zeta(3) = 1.202057
upper bound = 0.90154 kT = 3.734 zJ; lower bound = -0.67616 kT
eps1(0) = 2.50, eps3(0) = 80.00, Delta^2 = 0.88246
A0 without salt = 0.76839 kT = 3.183 zJ
1/kappa = 18.409 bohr = 0.9741 nm; kappa d = 2.1729
exp(-2 kappa d) = 0.01296
A0 with salt = 0.04880 kT = 0.2021 zJ; ratio to salt-free = 0.0635
asymptotic correction factor at d = 0.9248
kappa d | A0 | envelope | (3/4)(1+y)e^-y | A0free*y*e^-y   (kT)
0.250 | 6.8237e-01 | 7.7455e-01 | 6.8235e-01 | 2.3302e-01
0.500 | 5.3586e-01 | 5.9681e-01 | 5.5182e-01 | 2.8267e-01
1.000 | 2.8741e-01 | 3.1361e-01 | 3.0450e-01 | 2.0798e-01
2.000 | 6.4437e-02 | 6.8969e-02 | 6.8684e-02 | 5.6294e-02
2.173 | 4.8799e-02 | 5.2119e-02 | 5.1965e-02 | 4.3280e-02
3.000 | 1.2289e-02 | 1.3021e-02 | 1.3013e-02 | 1.1428e-02
5.000 | 3.5755e-04 | 3.7455e-04 | 3.7455e-04 | 3.4885e-04
eps 2.5|80|1.5, kappa d = 300: d ln A0/d(kappa d) = -1.99666
eps1 = eps3 = 80, kappa d = 1: A0 = 0.02238 kT (zero without salt)
metal model: wp = 0.3 Ha, damping = 0.001 Ha, vacuum gap = 2000 bohr
Drude n=0 (taken at a tiny nonzero xi; TE goes to zero with xi): TM = 0.90154 kT, TE = 5.6e-09 kT
plasma n=0: TM = 0.90154 kT, TE = 0.42751 kT
magnetic walls mu = 3, n=0: TE = 0.19385 kT
unscreened factor 1-exp(-2kd) counted as free energy = 0.90154 kT
ion wp = 6.4041e-05 Ha; (wp/xi_1)^2 = 1.1510e-04
lambda_th = 0.3478 bohr; xi_1/v = 45.29 bohr^-1; p(xi_1) = 48.96 bohr^-1
at xi_1: eps1 = 2.4998, eps3 = 2.1532, delta eps3 = 9.8504e-05
optical A non-retarded = 3.7434 kT = 15.50 zJ; retarded at d = 3.2994 kT
ion shift non-retarded = -1.335e-05 kT (first order -1.335e-05 kT), relative -3.57e-06
ion shift retarded = -1.329e-05 kT, relative -4.03e-06; bound = 4.671e-04 kT
solvent UV strength +0.003: shift = -3.6181e-02 kT, relative -9.67e-03
no test failed
```
